\section*{Electron Count, Bonds and Lone Pairs of Silicon in CaSi2}

\section*{Problem}

Calcium disilicide, CaSi$_2$, contains two silicon atoms for each calcium atom. A free calcium atom has two valence electrons ($4s^2$), and a free silicon atom has four ($3s^2 3p^2$).

\begin{enumerate}
\item[(a)] Assign the valence electrons of calcium to silicon. How many valence electrons does each silicon then have, and which neutral element of the same row has that number? Why does the assignment stop at two electrons per calcium?
\item[(b)] Assume that every silicon reaches an octet, that silicon atoms are joined by ordinary single bonds, and that calcium forms no covalent bonds. Find the number of framework bonds and of lone pairs at each silicon. Check the result against the electron count of the whole formula unit.
\item[(c)] In elemental silicon each atom has four bonds. Explain what the added electrons do to this network.
\item[(d)] Deduce the local shape at silicon. Take a Si--Si distance $d=0.240$ nm and a Si--Si--Si angle $\theta=104^\circ$, and find the size of the resulting layer.
\item[(e)] Examine the count with computed electron distributions in small molecules.
\item[(f)] How far is the picture of complete electron transfer and separate lone pairs from the truth, and does the count show that CaSi$_2$ is an insulator?
\item[(g)] Apply the count to CaSi and Ca$_2$Si.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Assigning the electrons}

The formula unit has
\begin{equation}
2+2\times 4=10
\end{equation}
valence electrons. Give both calcium electrons to silicon and share them equally:
\begin{equation}
N=4+\frac{2}{2}=5 .
\end{equation}
The formal description is Ca$^{2+}$(Si$^-$)$_2$. Each Si$^-$ has five valence electrons, as a neutral phosphorus atom has. The two are isoelectronic in their valence shells, though their nuclear charges differ.

The reason for stopping at two is the shell structure of calcium. Hartree--Fock total energies of the free atom and its ions, in the def2-SVP basis, give successive ionization energies of 5.13, 11.26 and 50.77 eV. The third is $50.77/11.26\approx4.5$ times the second, because the third electron must come from the $3p$ core. These are approximate values. In the larger def2-TZVP basis they become 5.12, 11.32 and 49.75 eV, and the measured values are about 6.1, 11.9 and 50.9 eV, since Hartree--Fock omits electron correlation. The ratio stays above 4 in each case.

These numbers do not say that the transfer happens unaided. Removing two electrons costs $5.13+11.26=16.39$ eV per free atom at this level, and about 18 eV with the measured values. In a solid this cost has to be met by the energy released when silicon atoms take up electrons, by the attraction between the ions and by bonding. The ionization energies set the natural limit of the transfer, not its actual extent.

\subsection*{(b) Bonds and lone pairs}

Silicon has four valence orbitals, one $3s$ and three $3p$. Let $b$ be the number of single bonds at one atom and $l$ the number of lone pairs. In an octet each valence orbital serves either a bond or a lone pair, so
\begin{equation}
b+l=4 .
\end{equation}
In counting the electrons that belong to the atom, a bond takes one, since the partner supplies the other. A lone pair takes two:
\begin{equation}
b+2l=N .
\end{equation}
Subtracting the first equation from the second gives $l=N-4$, and then $b=4-l$:
\begin{equation}
l=N-4,\qquad b=8-N .
\label{eq:rule}
\end{equation}
With $N=5$ this is $b=3$ and $l=1$. Each silicon has three framework bonds and one lone pair, the same pattern as three-coordinate phosphorus.

For the whole formula unit, two silicon atoms with three bonds each have six bond ends. A bond has two ends, so there are $2\times3/2=3$ bonds per formula unit. The electrons add up to
\begin{equation}
\underbrace{3\times2}_{\text{bonds}}+\underbrace{2\times2}_{\text{lone pairs}}=10 ,
\end{equation}
as required.

The count fixes the number of neighbours, not the network. A layer of hexagons gives every atom three bonds, and so does a separate Si$_4$ tetrahedron, in which each corner meets three edges. That silicon forms layers in CaSi$_2$ is a fact of its crystal structure which the count permits but does not predict.

\subsection*{(c) Why one of the four bonds is lost}

In elemental silicon $N=4$, so equation \eqref{eq:rule} gives four bonds and no lone pair. Consider one of these bonds, made from hybrid orbitals $a$ and $b$ on neighbouring atoms, taken as orthonormal. They combine into a bonding and an antibonding orbital,
\begin{equation}
g=\frac{a+b}{\sqrt2},\qquad u=\frac{a-b}{\sqrt2}.
\end{equation}
In the element, two electrons occupy $g$. Now add one electron per atom, hence two for this pair of atoms. With the other bonds intact, the added electrons enter $u$. The bond order, half the difference between bonding and antibonding electrons, falls from $(2-0)/2=1$ to $(2-2)/2=0$.

The density operator shows what has replaced the bond:
\begin{align}
2|g\rangle\langle g|+2|u\rangle\langle u|
={}&\bigl(|a\rangle\langle a|+|a\rangle\langle b|+|b\rangle\langle a|+|b\rangle\langle b|\bigr)\nonumber\\
&+\bigl(|a\rangle\langle a|-|a\rangle\langle b|-|b\rangle\langle a|+|b\rangle\langle b|\bigr)\nonumber\\
={}&2|a\rangle\langle a|+2|b\rangle\langle b| .
\label{eq:pairs}
\end{align}
The cross terms cancel. What remains is one electron pair on each atom: two lone pairs. Nothing then holds these two atoms together along the former bond, and they can move apart.

If the bonds lost are all those parallel to one body diagonal of the diamond structure, the crystal separates into puckered layers. Each atom keeps three bonds within its layer and has a lone pair pointing out of it. Calcium ions fit between the layers, next to the lone pairs. This is a way to relate the two structures, not a claim about how the compound forms.

\subsection*{(d) Shape of the silicon site}

Let three equivalent bond hybrids have a fraction $\alpha$ of $s$ character each, and let them point along the bonds, with unit vectors $\mathbf u_i$:
\begin{equation}
h_i=\sqrt{\alpha}\,s+\sqrt{1-\alpha}\,p_{\mathbf u_i}.
\end{equation}
Two $p$ orbitals on one atom overlap by the cosine of the angle between them. Orthogonality of two hybrids therefore requires
\begin{equation}
\alpha+(1-\alpha)\cos\theta=0
\quad\Rightarrow\quad
\alpha=\frac{-\cos\theta}{1-\cos\theta}.
\end{equation}
The lone pair receives the remaining $s$ character, $1-3\alpha$. At $\theta=120^\circ$, $\alpha=1/3$ and the lone orbital is pure $p$. At $\theta=90^\circ$, $\alpha=0$ and it is pure $s$. Since $3s$ lies below $3p$ in energy, two electrons in the lone orbital favour a pyramid. If that orbital is empty, $s$ character placed in it is wasted, and a planar unit is favoured. The bonds also change strength with angle, so this argument gives a tendency and not the value of the angle.

Optimized Hartree--Fock structures, with threefold symmetry imposed, agree with the tendency. The angle is $95.1^\circ$ in SiH$_3^-$ and $95.3^\circ$ in PH$_3$, but $120.0^\circ$ in SiH$_3^+$, which has no lone pair. The nearly equal first two values show the likeness of Si$^-$ and P in shape; the small difference between them is not significant, since the PH$_3$ angle moves by $0.2^\circ$ in a larger basis. Their bond lengths still differ, 0.155 nm against 0.141 nm.

For $\theta=104^\circ$, $\cos\theta=-0.242$, so $\alpha=0.242/1.242=0.195$, and the lone pair has $1-3(0.195)\approx0.42$ of $s$ character in this hybrid model.

To find the layer dimensions, let each bond make an angle $\tau$ with the layer normal. The three bonds are spaced by $120^\circ$ around the normal, so
\begin{align}
\cos\theta&=\cos^2\tau+\sin^2\tau\cos120^\circ\nonumber\\
&=1-\tfrac32\sin^2\tau .
\end{align}
Hence $\sin^2\tau=\tfrac23(1.242)=0.828$, $\sin\tau=0.910$ and $\cos\tau=0.415$. The two atomic planes of the layer are separated by $d\cos\tau=0.240\times0.415=0.100$ nm. Two neighbours of the same atom are one lattice repeat apart:
\begin{equation}
a=\sqrt3\,d\sin\tau=1.732\times0.240\times0.910=0.378\ \text{nm}.
\end{equation}

\subsection*{(e) Counting bonds in computed electron distributions}

The rule rests on assumptions about orbitals, so it is useful to look for bonds without imposing an octet. Take the fragment [Si(SiH$_3$)$_3$]$^-$, in which a central silicon has three silicon neighbours at the distance and angle of part (d). The Hartree--Fock valence orbitals are mixed among themselves until they are as compact as possible (Boys localization). This leaves the total density unchanged.

Each localized orbital is then divided among the atoms, using one orthonormal set of atom-centred orbitals that spans the occupied space (intrinsic atomic orbitals). An orbital with more than 0.8 of its weight on the central atom is called a lone pair. One with a central share between 0.2 and 0.8 is called a bond. The counts at the central atom are as follows.

\begin{center}
\begin{tabular}{lccc}
Molecule & $N$ & Bonds & Lone pairs\\
SiH$_4$ & 4 & 4 & 0\\
{[Si(SiH$_3$)$_3$]}$^-$ & 5 & 3 & 1\\
P(SiH$_3$)$_3$ & 5 & 3 & 1\\
H$_2$S & 6 & 2 & 2\\
HCl & 7 & 1 & 3
\end{tabular}
\end{center}

All five agree with equation \eqref{eq:rule}. The number of neighbours was put in with each geometry; the calculation tests whether each link is one electron-pair bond and whether the remaining electrons form lone pairs. Removing two electrons from the silicon fragment at fixed geometry leaves three bonds and no lone pair. In the count, the anion and this cation thus differ by one lone pair, while the three bonds are present in both. The shapes of the orbitals also adjust when the electrons are removed.

In the anion the central silicon holds 0.943 of its lone pair. In P(SiH$_3$)$_3$, with the same angle and a P--Si distance of 0.225 nm, phosphorus holds 0.952 of its lone pair and 0.584 of each P--Si bond. The lone pairs are thus much alike, while the bonds lean more towards the centre in the phosphorus compound. The likeness is one of pattern, not of every detail.

The numerical output lists 0.819 and 0.628 for phosphorus instead, because the localization there stopped before reaching the most compact orbitals. Symmetry reveals such a failure: the three P--Si bonds are equivalent, yet that solution gives phosphorus unequal shares in them, 0.719, 0.589 and 0.575. The count of three bonds and one lone pair is the same in both solutions.

A bond index measures how strongly two atoms share electrons. With $D_{ij}$ the density matrix in the atom-centred orbitals, it is
\begin{equation}
B_{AB}=\sum_{i\in A}\sum_{j\in B}|D_{ij}|^2 .
\end{equation}
For a single two-centre orbital $c_A\chi_A+c_B\chi_B$ holding two electrons, $D_{AB}=2c_Ac_B$. With $w=c_A^2$ and $c_B^2=1-w$,
\begin{equation}
B_{AB}=4w(1-w)\le1 ,
\end{equation}
where equality means equal sharing. The mean central share in the Si--Si bonds is $w=0.443$, which gives $4(0.443)(0.557)=0.987$ for a strictly two-centre orbital. The partner atom in fact holds 0.546, with a small remainder on other atoms, so the bond orbital alone gives $4(0.443)(0.546)\approx0.97$. The full index is 1.023. A lone two-centre orbital cannot exceed 1, so the excess shows that the other occupied orbitals contribute slightly to the link. For the P--Si links the full index is 0.990. Both values are those of single bonds.

\subsection*{(f) What the formal count leaves out}

\paragraph{Incomplete transfer.} Consider Ca(SiH$_3$)$_2$, a neutral molecule with the same Ca:Si ratio as the solid. Place the two silicon atoms on opposite sides of calcium, 0.300 nm away, with their lone pairs facing it. The calcium charge is $+1.48e$ when the density is divided by intrinsic atomic orbitals, and $+0.63e$ by Mulliken's division, which splits overlap populations equally between atoms. Neither is $+2e$. In the larger def2-TZVP basis the first value stays at $+1.48e$, while the Mulliken value rises to $+0.93e$, so the latter is not a converged quantity. The intrinsic atomic orbitals give calcium only $4s$ as a valence orbital, with no $4p$ or $3d$. Their large difference shows that the charge of an atom inside a compound depends on how the density is divided.

The localized orbitals explain the first value. Each lone pair has a share of 0.857 on silicon and 0.138 on calcium. Two lone pairs of two electrons put $2\times2\times0.138=0.55$ electrons on calcium, which would leave a charge of $2-0.55=1.45$. The actual charge is higher by 0.03 because the core orbitals have a small part of their weight, about 0.03 electrons in all, outside calcium. Thus the lone pair is still a doubly occupied orbital centred on silicon, but it leans towards calcium. Assigning both its electrons to silicon is a rule of bookkeeping.

\paragraph{Coupled lone pairs.} Lone pairs on neighbouring silicon atoms also interact. Let $t$ be the matrix element between them. Keep one lone orbital per atom, set its energy to zero, and retain nearest neighbours alone. The layer has two atoms per cell, so for wavevector $\mathbf k$ and lattice vectors $\mathbf a_1,\mathbf a_2$
\begin{equation}
H(\mathbf k)=\begin{pmatrix}0&tf\\ tf^*&0\end{pmatrix},\qquad
f=1+e^{i\mathbf k\cdot\mathbf a_1}+e^{i\mathbf k\cdot\mathbf a_2}.
\end{equation}
The condition $\det(H-E)=E^2-t^2|f|^2=0$ gives
\begin{equation}
E_\pm=\pm|t||f| .
\end{equation}
Three numbers of unit modulus have a sum of modulus at most 3, a value reached at $\mathbf k=0$. The energies therefore run from $-3|t|$ to $+3|t|$, a total width of $6|t|$.

The anion [H$_2$Si--SiH$_2$]$^{2-}$, with one lone pair up and the other down as in the layer, gives $|t|=0.814$ eV. The width is then $6\times0.814\approx4.9$ eV. This is a rough scale. With diffuse basis functions $|t|$ becomes 0.84 eV, with localization by atomic populations instead of Boys localization 0.94 eV, and with a point charge $+e$ placed 0.30 nm above or below each silicon, on its lone-pair side, 0.69 eV. The width is therefore about 4 to 6 eV. In the bare dianion the two highest occupied orbitals have positive energies. Two neighbouring charges without their calcium ions are an artificial environment, and coupling through the bonds, through calcium and between layers is omitted.

A width of several eV does not by itself spoil the count. With ten electrons per cell, six fill the bonds and four fill both lone-pair bands. By the argument of equation \eqref{eq:pairs}, completely filled bands can be rewritten as one pair per atom. Moreover $E_++E_-=0$ at each $\mathbf k$, so in this model the coupling does not change the summed energy of the filled bands.

The case without calcium electrons is different. A neutral layer with three bonds per silicon has one remaining electron per atom, which fills $E_-$ and leaves $E_+$ empty. The two bands touch where the phases in $f$ are $0$, $2\pi/3$ and $4\pi/3$, since these three numbers add to zero. The calcium electrons fill the upper band and complete the lone pairs.

\paragraph{Insulator or metal?} The count would lead to an insulator if the filled lone-pair bands were separated by a gap from all empty states. It says nothing about the position of those states. If the top of the lone-pair bands lies above the bottom of bands with calcium character, some electrons move into the latter. For $\delta$ such electrons per formula unit and three intact bonds, each lone-pair orbital keeps on average
\begin{equation}
\left(5-\frac{\delta}{2}\right)-3=2-\frac{\delta}{2}
\end{equation}
electrons. Both sets of bands are then partly filled, and the solid can conduct while its three-bonded framework remains.

\paragraph{The real crystal.} CaSi$_2$ does contain puckered silicon layers with calcium between them, and it conducts as a metal. Its Si--Si and Ca--Si distances are roughly 0.24 and 0.30 nm, and its in-plane repeat is roughly 0.39 nm, so the value of 0.378 nm in part (d) is a few per cent too small. Full ionic separation already fails in the model molecule, where the calcium charge is $+1.48e$ or $+0.63e$, depending on the division, instead of $+2e$. In the crystal calcium has more than two silicon neighbours, so these charges should not be carried over as values for the solid. The wide lone-pair band makes an overlap with calcium states plausible, but showing it would require a band calculation for the full crystal.

\subsection*{(g) More calcium per silicon}

In CaSi each silicon receives two electrons, so $N=6$, $b=2$ and $l=2$. It is sulfur-like, and two bonds per atom allow chains or rings. In Ca$_2$Si each silicon receives four, so $N=8$, $b=0$ and $l=4$: isolated Si$^{4-}$ ions with closed shells. Each added electron per silicon removes one framework bond and creates one lone pair. The formal charges grow along this series, and the assumption of complete transfer must be treated with growing caution.

The main computed values used above are collected in the numerical output, except for the corrected phosphorus shares given in part (e).

\section*{Computed results}
\begin{verbatim}
Level: Hartree-Fock, basis def2-svp
Input Si-Si 0.240 nm, Si-H 0.148 nm, Ca-Si 0.300 nm
Input bond angle in the layer: 104.0 degrees
Valence electrons per CaSi2: 10 ; per Si after transfer: 5
Octet count per Si: bonds 3 , lone pairs 1
Ca ionization energy 1: 5.13 eV
Ca ionization energy 2: 11.26 eV
Ca ionization energy 3: 50.77 eV
SiH4: N = 4, bonds found 4, lone pairs found 0
[Si(SiH3)3]-: N = 5, bonds found 3, lone pairs found 1
  mean bond index to the three Si: 1.023
  share of centre in its lone pair: 0.943
  mean share of centre in a bond: 0.443
P(SiH3)3: N = 5, bonds found 3, lone pairs found 1
  mean bond index to the three Si: 0.990
  share of centre in its lone pair: 0.819
  mean share of centre in a bond: 0.628
H2S: N = 6, bonds found 2, lone pairs found 2
HCl: N = 7, bonds found 1, lone pairs found 3
Control [Si(SiH3)3]+: bonds found 3, lone pairs found 0
SiH3- optimized: bond 0.1548 nm, angle 95.1 degrees
PH3 optimized: bond 0.1413 nm, angle 95.3 degrees
SiH3+ optimized: bond 0.1460 nm, angle 120.0 degrees
Ca(SiH3)2: Ca charge 1.48 e (IAO), 0.63 e (Mulliken)
Ca(SiH3)2 lone pair: share of Si 0.857, share of Ca 0.138
Lone-pair coupling |t| between neighbours: 0.814 eV
Lone-pair bandwidth on the honeycomb network: 4.89 eV
\end{verbatim}
